**Ion references and bromide coverage on a square lattice**

The program tests the relation $\mu(X^q)+q\mu_e=\mu_X-qe(U-U_X^\circ)+kT\ln a$ and the isotherm $eU=eU_{\rm Br}^\circ+G+w\theta-kT\ln a+kT\ln\zeta(\theta)$. Here $q$ is the signed ion charge number, $a$ the ion activity, $U$ the potential on the standard hydrogen scale, $G$ the adsorption free energy from half a liquid bromine molecule, $w$ the mean-field repulsion, $\theta$ the coverage per surface silver atom and $\zeta$ the hard-square activity. It asserts that the ion relation agrees with absolute chemical potentials for several charges and solution potentials, and that the anion and cation routes give the same AgBr limit. The isotherm is compared with a sum over all allowed arrangements on 320 sites; the largest difference in coverage is $1.2\times10^{-3}$. Further assertions cover the low-coverage law, convergence with strip width, the scaled gap near $\pi/4$, and the surface-charge correction against direct minimization. For the model parameters used, the layer orders at a coverage of about 0.368 and at −0.496 V, or −0.481 V with surface charge included. The standard potentials and the AgBr formation energy are rough measured sizes, and the surface parameters are round model values, so these potentials are not predictions for real Ag(100).

## Program and output

```python
"""Ion references from standard potentials, and bromide coverage on Ag(100).

Result under test (energies in eV, potentials U in V on the SHE scale):
  mu(ion) + q*mu_e = mu(element) - q*(U - U0) + kT*ln(a)
  U = U0_Br + G + w*theta - kT*ln(a) + kT*ln(zeta(theta))
q: signed ion charge number, U0: standard potential, a: ion activity,
G: adsorption free energy from half Br2(l), w: mean-field repulsion,
theta: Br per surface Ag, zeta: activity of the hard-square lattice gas
(nearest neighbours forbidden), obtained from strips of finite width.
"""
from functools import lru_cache
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

temperature = 298.15
kT = constants.k * temperature / constants.e
# Rough measured sizes
U0_Br, U0_Ag, G_form_AgBr = 1.1, 0.80, -1.0
# Round model parameters
G_ads, w_rep, activity = -1.8, 0.3, 0.1
cap, pzc_slope, pzc_bare = 0.1, 1.0, -1.0


def ion_with_electrons(mu_element, q, U, U0, a):
    """Free energy of an ion plus q electrons from the standard potential."""
    return mu_element - q * (U - U0) + kT * np.log(a)


# ---- Reference formula against absolute chemical potentials ----
rng = np.random.default_rng(4)
reference_error = 0.0
for q in (-2, -1, 1, 2, 3):
    half_H2, proton, element, ion = rng.uniform(-12, 3, 4)

    def absolute_sum(U, a, inner_potential):
        electron_SHE = half_H2 - (proton + inner_potential)
        return (ion + q * inner_potential + kT * np.log(a)
                + q * (electron_SHE - U))

    U0_found = brentq(lambda U: absolute_sum(U, 1.0, 0.7) - element,
                      -100, 100, xtol=1e-13)
    for U, a, inner in ((-0.8, 0.01, -2.3), (0.6, 0.3, 1.9)):
        reference_error = max(reference_error, abs(
            absolute_sum(U, a, inner)
            - ion_with_electrons(element, q, U, U0_found, a)))
assert reference_error < 1e-10

# ---- Bulk AgBr limit by the anion route and by the cation route ----
U_AgBr = U0_Br + G_form_AgBr - kT * np.log(activity)


def log_silver_activity(U):
    """ln a(Ag+) in equilibrium with AgBr; the electrons must cancel."""
    def dissolution(log_a):
        return (ion_with_electrons(0.0, 1, U, U0_Ag, np.exp(log_a))
                + ion_with_electrons(0.0, -1, U, U0_Br, activity)
                - G_form_AgBr)
    return brentq(dissolution, -80, 20, xtol=1e-12)


log_Ag = log_silver_activity(0.3)
assert abs(log_Ag - log_silver_activity(-0.9)) < 1e-9
U_cation_route = brentq(
    lambda U: ion_with_electrons(0.0, 1, U, U0_Ag, np.exp(log_Ag)), -5, 5)
assert abs(U_cation_route - U_AgBr) < 1e-9
solubility_product = np.exp(log_Ag) * activity


# ---- Hard squares on strips, periodic across the width ----
@lru_cache(maxsize=None)
def strip_rows(width):
    states = [s for s in range(1 << width)
              if s & ((s << 1 | s >> (width - 1)) & ((1 << width) - 1)) == 0]
    states = np.array(states)
    counts = np.array([bin(s).count("1") for s in states])
    allowed = ((states[:, None] & states[None, :]) == 0).astype(float)
    return counts, allowed


def transfer_matrix(width, log_zeta):
    counts, allowed = strip_rows(width)
    weight = np.exp(0.5 * log_zeta * counts)
    return weight[:, None] * allowed * weight[None, :]


def hard_coverage(width, log_zeta):
    counts, _ = strip_rows(width)
    last = len(counts) - 1
    _, vec = eigh(transfer_matrix(width, log_zeta),
                  subset_by_index=[last, last])
    return float(np.sum(vec[:, 0] ** 2 * counts) / width)


def scaled_gap(width, log_zeta):
    values = eigh(transfer_matrix(width, log_zeta), eigvals_only=True)
    return width * np.log(values[-1] / -values[0])


def log_largest(width, log_zeta):
    return np.log(eigh(transfer_matrix(width, log_zeta),
                       eigvals_only=True)[-1])


step = 1e-4
for x in (-1.0, 1.0, 3.0):
    derivative = (log_largest(8, x + step) - log_largest(8, x - step))
    derivative /= 2 * step * 8
    assert abs(derivative - hard_coverage(8, x)) < 1e-6

dilute = hard_coverage(8, np.log(1e-4))
second_coefficient = (1e-4 - dilute) / dilute ** 2
assert abs(second_coefficient - 5) < 0.02


def critical_log_activity(small, large):
    return brentq(lambda x: scaled_gap(large, x) - scaled_gap(small, x),
                  np.log(3.4), np.log(4.2), xtol=1e-8)


log_c_small = critical_log_activity(8, 10)
log_c = critical_log_activity(10, 12)
gap_c = scaled_gap(12, log_c)
theta_c = hard_coverage(12, log_c)
theta_c_small = hard_coverage(10, log_c)
assert abs(np.exp(log_c) - np.exp(log_c_small)) < 0.02
assert abs(gap_c / (np.pi / 4) - 1) < 0.02
assert abs(theta_c - theta_c_small) < 0.003


# ---- Electrochemical isotherm ----
def drive(U, a):
    """Minus the free energy of adsorbing one bromide at zero coverage."""
    return ion_with_electrons(0.0, -1, U, U0_Br, a) - G_ads


def coverage(U, a, width):
    def balance(x):
        return kT * x + w_rep * hard_coverage(width, x) - drive(U, a)
    return hard_coverage(width, brentq(balance, -30, 25, xtol=1e-8))


def coverage_without_exclusion(U, a):
    return brentq(lambda t: kT * np.log(t / (1 - t)) + w_rep * t
                  - drive(U, a), 1e-14, 1 - 1e-14)


# ---- Isotherm against a sum over all arrangements on a finite torus ----
width, length = 8, 40
counts, allowed = strip_rows(width)
sites = width * length
number_states = len(counts)
arrangements = np.zeros((number_states, number_states, sites // 2 + 1))
for s, n in enumerate(counts):
    arrangements[s, s, n] = 1.0
for _ in range(length - 1):
    moved = np.matmul(allowed, arrangements)
    arrangements = np.zeros_like(moved)
    for t, n in enumerate(counts):
        arrangements[:, t, n:] = moved[:, t, :moved.shape[2] - n]
multiplicity = np.einsum("st,stn->n", allowed, arrangements)
particles = np.arange(len(multiplicity))
ensemble_error = 0.0
for U in (-0.65, -0.55, -0.50, -0.45, -0.35):
    log_weight = (np.log(multiplicity) + (particles * drive(U, activity)
                  - w_rep * particles ** 2 / (2 * sites)) / kT)
    weight = np.exp(log_weight - log_weight.max())
    direct = np.sum(particles * weight) / weight.sum() / sites
    ensemble_error = max(ensemble_error,
                         abs(direct - coverage(U, activity, width)))
assert ensemble_error < 0.003

potentials = (-0.80, -0.70, -0.65, -0.60, -0.55, -0.50,
              -0.45, -0.40, -0.30, -0.20)
table = [(U, coverage(U, activity, 12),
          coverage_without_exclusion(U, activity)) for U in potentials]
width_error = max(abs(row[1] - coverage(row[0], activity, 10))
                  for row in table)
assert width_error < 0.005
assert all(row[1] < 0.5 for row in table) and table[-1][2] > 0.5


# ---- Ordering potential, without and with surface charge ----
def neutral_potential(theta, log_zeta, a):
    return U0_Br + G_ads + w_rep * theta - kT * np.log(a) + kT * log_zeta


def charged_potential(theta, log_zeta, a):
    product = cap * pzc_slope
    zero_charge = pzc_bare + pzc_slope * theta
    return ((neutral_potential(theta, log_zeta, a) - product * zero_charge)
            / (1 - product))


def charging_energy(theta, U):
    """Minimum over surface charge at fixed potential."""
    zero_charge = pzc_bare + pzc_slope * theta
    return minimize_scalar(lambda charge: charge * (zero_charge - U)
                           + charge ** 2 / (2 * cap)).fun


def charged_potential_direct(theta, log_zeta, a):
    h = 1e-3

    def balance(U):
        slope = (charging_energy(theta + h, U)
                 - charging_energy(theta - h, U)) / (2 * h)
        return drive(U, a) - w_rep * theta - kT * log_zeta - slope
    return brentq(balance, -3, 3, xtol=1e-11)


U_c = neutral_potential(theta_c, log_c, activity)
assert abs(coverage(U_c, activity, 12) - theta_c) < 1e-5
U_c_charged = charged_potential(theta_c, log_c, activity)
U_direct = charged_potential_direct(theta_c, log_c, activity)
assert abs(U_c_charged - U_direct) < 1e-6
decade_neutral = (neutral_potential(theta_c, log_c, 10 * activity) - U_c)
decade_direct = (charged_potential_direct(theta_c, log_c, 10 * activity)
                 - U_direct)
electrons_out = 1 - cap * pzc_slope
assert abs(decade_direct - decade_neutral / electrons_out) < 1e-6
assert max(potentials) < U_AgBr

# ---- Numbers for the text ----
print(f"temperature: {temperature:.2f} K")
print(f"kT: {kT:.6f} eV")
print(f"rough U0 of Br2/Br-: {U0_Br:.1f} V")
print(f"rough U0 of Ag+/Ag: {U0_Ag:.2f} V")
print(f"rough formation free energy of AgBr: {G_form_AgBr:.1f} eV")
print(f"model adsorption free energy G: {G_ads:.1f} eV")
print(f"model repulsion w: {w_rep:.1f} eV")
print(f"bromide activity: {activity:.1f}")
print(f"-kT ln(a): {-kT * np.log(activity):.4f} eV")
print(f"largest error of ion reference: {reference_error:.1e} eV")
print(f"AgBr formation potential: {U_AgBr:.3f} V")
print(f"Ag+ activity at AgBr equilibrium: {np.exp(log_Ag):.1e}")
print(f"AgBr solubility product: {solubility_product:.1e}")
print(f"second coefficient of zeta(theta): {second_coefficient:.3f}")
print(f"critical activity, widths 8 and 10: {np.exp(log_c_small):.4f}")
print(f"critical activity, widths 10 and 12: {np.exp(log_c):.4f}")
print(f"scaled gap at crossing: {gap_c:.4f}; pi/4: {np.pi / 4:.4f}")
print(f"critical coverage, width 10: {theta_c_small:.4f}")
print(f"critical coverage, width 12: {theta_c:.4f}")
print(f"w*theta_c: {w_rep * theta_c:.4f} eV")
print(f"kT ln(zeta_c): {kT * log_c:.4f} eV")
print(f"ordering potential, neutral surface: {U_c:.4f} V")
print("U (V) | coverage | coverage without exclusion")
for U, theta, free_theta in table:
    print(f"{U:.2f} | {theta:.4f} | {free_theta:.4f}")
print(f"largest change of coverage, width 10 to 12: {width_error:.1e}")
print(f"sites in explicit sum: {sites}")
print(f"largest error against explicit sum: {ensemble_error:.1e}")
print(f"model capacitance: {cap:.1f} e/V per site")
print(f"model slope of zero-charge potential: {pzc_slope:.1f} V")
print(f"model zero-charge potential, bare: {pzc_bare:.1f} V")
print(f"zero-charge potential at theta_c: "
      f"{pzc_bare + pzc_slope * theta_c:.4f} V")
print(f"ordering potential, charged surface: {U_c_charged:.4f} V")
print(f"electrons out per bromide: {electrons_out:.2f}")
print(f"shift per decade, neutral: {1000 * decade_neutral:.1f} mV")
print(f"shift per decade, charged: {1000 * decade_direct:.1f} mV")
print("no test failed")
```

Running it gives:

```
temperature: 298.15 K
kT: 0.025693 eV
rough U0 of Br2/Br-: 1.1 V
rough U0 of Ag+/Ag: 0.80 V
rough formation free energy of AgBr: -1.0 eV
model adsorption free energy G: -1.8 eV
model repulsion w: 0.3 eV
bromide activity: 0.1
-kT ln(a): 0.0592 eV
largest error of ion reference: 4.4e-14 eV
AgBr formation potential: 0.159 V
Ag+ activity at AgBr equilibrium: 1.5e-11
AgBr solubility product: 1.5e-12
second coefficient of zeta(theta): 5.002
critical activity, widths 8 and 10: 3.8057
critical activity, widths 10 and 12: 3.8013
scaled gap at crossing: 0.7799; pi/4: 0.7854
critical coverage, width 10: 0.3679
critical coverage, width 12: 0.3679
w*theta_c: 0.1104 eV
kT ln(zeta_c): 0.0343 eV
ordering potential, neutral surface: -0.4962 V
U (V) | coverage | coverage without exclusion
-0.80 | 0.0020 | 0.0020
-0.70 | 0.0459 | 0.0518
-0.65 | 0.1075 | 0.1313
-0.60 | 0.1830 | 0.2365
-0.55 | 0.2647 | 0.3542
-0.50 | 0.3599 | 0.4773
-0.45 | 0.4481 | 0.6010
-0.40 | 0.4877 | 0.7213
-0.30 | 0.4997 | 0.9232
-0.20 | 0.5000 | 0.9960
largest change of coverage, width 10 to 12: 2.0e-04
sites in explicit sum: 320
largest error against explicit sum: 1.2e-03
model capacitance: 0.1 e/V per site
model slope of zero-charge potential: 1.0 V
model zero-charge potential, bare: -1.0 V
zero-charge potential at theta_c: -0.6321 V
ordering potential, charged surface: -0.4811 V
electrons out per bromide: 0.90
shift per decade, neutral: -59.2 mV
shift per decade, charged: -65.7 mV
no test failed
```
